# Etch arrival times by fast marching

## Problem

A wet etchant removes a model polysilicon film. The etch is isotropic, and its rate $F>0$ depends on position through the doping but not on time or on the shape of the front. In a two-dimensional cross-section, $T(x,y)$ is the time at which the front reaches a point. We compute it on a square grid of spacing $h=10$ nm.

Two nodes remain unknown: P, which is lightly doped, and its right-hand neighbour Q, which is heavily doped. The assumed rates of the model are $F_P=2$ nm/s and $F_Q=4$ nm/s. The surrounding nodes either have prescribed times or are inert, meaning that $T=\infty$ there.

| Node | Left | Right | Above | Below |
|---|---|---|---|---|
| P | 20.0 s | Q | 21.0 s | inert |
| Q | P | inert | 20.5 s | inert |

1. Derive the upwind update for one node, and show that its result is later than every time it uses.
2. Find $T_P$ and $T_Q$.
3. Repeat with the time above Q changed to 23.5 s.

## Solution

### Step 1. From etch rate to grid equation

In a time $dt$ the front advances by $F\,dt$ along its normal, which is the direction of $\nabla T$. Hence $|\nabla T|\,F\,dt=dt$, or

$$\left(\frac{\partial T}{\partial x}\right)^2+\left(\frac{\partial T}{\partial y}\right)^2=\frac1{F^2}.$$

Call a node *accepted* once its time is fixed; prescribed nodes are accepted from the start. Let $a$ be the smaller accepted time among the left and right neighbours, and $b$ the smaller among those above and below. A direction without an accepted neighbour gets $\infty$, and at least one of $a,b$ must be finite.

> **Predict.** What should a neighbour contribute if the front reaches it later than the node itself?

Nothing, because the front cannot have come from there. The upwind scheme therefore replaces $|\partial T/\partial x|$ by $\max(T-a,0)/h$, and likewise for $y$. With $\tau=h/F$, the time to etch one spacing at the node's own rate,

$$g(T)\equiv\max(T-a,0)^2+\max(T-b,0)^2=\tau^2.$$

### Step 2. Choose the branch

Write $m=\min(a,b)$, $M=\max(a,b)$ and $d=|a-b|$. The function $g$ vanishes for $T\le m$ and then increases continuously without bound, so the equation has one root.

> **Predict.** Which single value of $g$ tells you whether both neighbours contribute?

It is $g(M)=d^2$. If $d\ge\tau$, the root lies at or below $M$, the later neighbour drops out, and $(T-m)^2=\tau^2$. This includes $M=\infty$.

If $d<\tau$, the root lies above $M$ and both terms count:

$$(T-a)^2+(T-b)^2=\tfrac12\left[(2T-a-b)^2+d^2\right]=\tau^2.$$

Since $T>M$ makes $2T-a-b$ positive, we take the positive square root. The update is

$$\boxed{T=\begin{cases}\dfrac{a+b+\sqrt{2h^2/F^2-(a-b)^2}}{2}, & |a-b|<h/F,\\[2ex] \min(a,b)+h/F, & |a-b|\ge h/F.\end{cases}}$$

### Step 3. Prove causality

> **Predict.** Can the result precede a time that entered it?

In the first branch, $d<\tau$ gives $2\tau^2-d^2>d^2$, so

$$T-M=\tfrac12\left(\sqrt{2\tau^2-d^2}-d\right)>0.$$

In the second branch, $T-m=\tau>0$ and $M$ is unused. The update is thus *causal*: its result is later than the times it uses. At $d=\tau$ both expressions give $T=M$, so the branches join continuously.

Fast marching computes tentative times, accepts the smallest, say $t$, updates that node's unaccepted neighbours, and repeats. The new input $t$ leaves their functions $g$ unchanged for $T\le t$, so no root can fall below $t$. Nodes are therefore accepted in order of time, and later nodes add nothing to the equations of earlier ones.

### Step 4. March through the two nodes

The crossing times are

$$\tau_P=\frac{10\ \text{nm}}{2\ \text{nm/s}}=5.0\ \text{s},\qquad \tau_Q=\frac{10\ \text{nm}}{4\ \text{nm/s}}=2.5\ \text{s}.$$

> **Predict.** Which branch applies at each node, and which node is accepted first?

At P, $a=20.0$ s and $b=21.0$ s. Their difference, 1.0 s, is below $\tau_P$, so

$$T_P=\frac{41.0\ \text{s}+\sqrt{50.0\ \text{s}^2-1.0\ \text{s}^2}}{2}=24.0\ \text{s}.$$

At Q, $a=\infty$ because P is not yet accepted, so

$$T_Q=20.5\ \text{s}+2.5\ \text{s}=23.0\ \text{s}.$$

Q is accepted first, at **23.0 s**. P's left neighbour is earlier than Q, so $a$ at P is unchanged and P is accepted at **24.0 s**.

As a check, the difference quotients at P are 0.40 s/nm and 0.30 s/nm. They give a gradient of magnitude 0.50 s/nm, equal to $1/F_P$.

> **Predict.** Would recomputing Q with the final $T_P$ change its time?

No. Now $d=3.5$ s exceeds $\tau_Q$, and the second branch returns the same value. Skipping the branch test and using the square-root formula would give 22.5 s, earlier than the input $T_P$. A real square root is therefore not sufficient for causality.

### Step 5. Delay the node above Q

> **Predict.** With 23.5 s above Q, does P now influence Q?

The tentative time at Q becomes 26.0 s, so P is accepted first, still at **24.0 s**. Q is then updated with $a=24.0$ s and $b=23.5$ s. Since $d=0.5$ s is below $\tau_Q$, both neighbours contribute:

$$T_Q=\frac{47.5\ \text{s}+\sqrt{12.50\ \text{s}^2-0.25\ \text{s}^2}}{2}=25.5\ \text{s}.$$

The model front reaches Q at **25.5 s**, which is 0.5 s before the one-neighbour estimate and later than both times used.